# Drift velocity from the energy gained in free flights

**Lecturer:** A carrier of charge $q$ moves in a uniform, constant field $\mathbf F=F\,\mathbf n$, where $F>0$ and $\mathbf n$ is a unit vector. The charge carries its sign, so $q=-e$ for an electron. A Monte Carlo run consists of free flights $j$ of duration $t_j$, separated by instantaneous collisions, and its total time is $T=\sum_j t_j$. Let $v_d$ be the component along $\mathbf n$ of the velocity averaged over the run. The claim is

$$v_d=\frac{1}{qFT}\sum_j\left(E_j^{\rm end}-E_j^{\rm start}\right).$$

Here $E_j^{\rm start}$ is the band energy just after the collision that opens flight $j$, and $E_j^{\rm end}$ is the band energy just before the collision that closes it. The last flight is cut off at time $T$, and its gain up to the cut belongs to the sum.

**Student:** I would like to see this for something less friendly than a sphere. Can we take the ellipsoidal valleys of silicon, with the field along 111?

**Lecturer:** Yes, as a model. It has six equivalent valleys, two on each cubic axis. I assume a longitudinal mass $m_l=$ 0.9 $m_e$, a transverse mass $m_t=$ 0.2 $m_e$ and a nonparabolicity $\alpha=$ 0.5 eV$^{-1}$. With $\mathbf k$ measured from the valley minimum, the energy $E$ in a valley obeys

$$E(1+\alpha E)=\gamma(\mathbf k)=\frac{\hbar^2}{2}\,\mathbf k\cdot M^{-1}\mathbf k .$$

For the two valleys on the $x$ axis, $M^{-1}=\mathrm{diag}(1/m_l,1/m_t,1/m_t)$. The other valleys follow by permuting the axes. The field direction is $\mathbf n=(1,1,1)/\sqrt3$.

## First derivation: follow one carrier

**Lecturer:** During a flight the semiclassical equations of motion are

$$\hbar\frac{d\mathbf k}{dt}=q\mathbf F,\qquad \mathbf v=\frac1\hbar\nabla_{\mathbf k}E .$$

The chain rule gives the rate at which the band energy changes:

$$\frac{dE}{dt}=\nabla_{\mathbf k}E\cdot\frac{d\mathbf k}{dt}=\hbar\mathbf v\cdot\frac{q\mathbf F}{\hbar}=qF\,\mathbf n\cdot\mathbf v .$$

**Student:** Where did the masses go? I expected an ellipsoid to leave some trace.

**Lecturer:** They sit inside $\mathbf v$. Differentiate the model's dispersion relation: $(1+2\alpha E)\nabla_{\mathbf k}E=\hbar^2M^{-1}\mathbf k$. Hence

$$\mathbf v=\frac{\hbar M^{-1}\mathbf k}{1+2\alpha E}.$$

The chain rule needed the gradient of $E$, whatever its form. Now integrate over flight $j$:

$$E_j^{\rm end}-E_j^{\rm start}=qF\int_{\text{flight }j}\mathbf n\cdot\mathbf v\,dt .$$

Add all flights. Their intervals fill the run without gaps, because collisions take no time:

$$\sum_j\left(E_j^{\rm end}-E_j^{\rm start}\right)=qF\int_0^T\mathbf n\cdot\mathbf v\,dt=qF\,T\,v_d .$$

Division by $qFT$ gives the claim. No average over random numbers was taken, so the equality holds for every single run, however short.

**Student:** Then it should survive a run of three flights that I make up.

**Lecturer:** Let us try one. The carrier is an electron, and the field is 20 kV/cm. The wavevector during a flight is $\mathbf k(t)=\mathbf k_0-(eFt/\hbar)\,\mathbf n$, with $t$ counted from the start of the flight. The starting wavevectors $\mathbf k_0$ and the durations are made up:

| Flight | Valley axis | $\mathbf k_0$ (nm$^{-1}$) | Duration (ps) | $E^{\rm start}$ (meV) | $E^{\rm end}$ (meV) | Gain (meV) |
|---|---|---|---|---|---|---|
| 1 | $x$ | (0.3, 0.2, 0.1) | 0.05 | 13.2 | 4.33 | −8.92 |
| 2 | $y$ | (-0.1, 0.2, -0.1) | 0.15 | 5.49 | 49.2 | 43.7 |
| 3 | $z$ | (0.1, -0.3, -0.2) | 0.1 | 20.5 | 48.9 | 28.4 |

The gains add up to 63.2 meV in a total time of 0.300 ps. The estimator gives $v_d=$ −1.05 × 10⁵ m/s. Integrating $\mathbf n\cdot\mathbf v$ numerically over the three flights and dividing by $T$ gives −1.05 × 10⁵ m/s.

**Student:** The first gain is negative. Should I discard that flight?

**Lecturer:** No. In that flight the electron loses band energy because, on average over the flight, it moves along $+\mathbf n$, against the force $-eF\mathbf n$. Its displacement enters the average velocity with that sign, so its energy change must enter the sum with its own sign.

**Student:** Why keep a list of gains at all? I could subtract the first energy of the run from the last.

**Lecturer:** That difference also contains the jumps at the collisions. Let $\Delta_i$ be the energy after collision $i$ minus the energy before it. Then

$$\sum_j\left(E_j^{\rm end}-E_j^{\rm start}\right)=E(T)-E(0)-\sum_i\Delta_i .$$

In our record $E(T)-E(0)$ is 35.7 meV. Putting it in place of the sum of gains would give −5.94 × 10⁴ m/s, which is wrong for this run.

**Student:** My program also inserts self-scattering events, which leave the state unchanged. Do they spoil the count?

**Lecturer:** Suppose such an event cuts a flight at energy $E_b$, between a start at $E_a$ and an end at $E_c$. The two pieces contribute $(E_b-E_a)+(E_c-E_b)=E_c-E_a$. The sum is unchanged.

**Student:** Here is my real objection. In an ellipsoid the velocity does not point along the force. How can a scalar such as energy know the drift velocity?

**Lecturer:** It knows one component. Take an electron that starts at the bottom of an $x$ valley. Its wavevector grows along $-\mathbf n$, and its velocity is parallel to $-M^{-1}\mathbf n$. With the assumed masses, the line of the velocity makes an angle of 26.3 degrees with the line of the field. The part of $\mathbf v$ perpendicular to $\mathbf n$ does no work and leaves no trace in the sum.

**Student:** So the perpendicular part of the drift is lost?

**Lecturer:** For a single run you would have to average it separately. In the steady state, symmetry settles it. A rotation by one third of a turn about 111 carries the $x$ valleys into the $y$ valleys, these into the $z$ valleys, and leaves $\mathbf n$ fixed. Suppose the scattering rates share this symmetry and the steady state is unique. Then the rotation leaves the mean velocity unchanged, so the mean velocity lies along $\mathbf n$. Under these conditions the component $v_d$ determines the whole drift vector.

## Second derivation: count flight ends in momentum space

**Student:** The first argument follows a trajectory. Could you reach the result from the Boltzmann equation, without following anybody?

**Lecturer:** Let $f_\nu(\mathbf k)$ be the steady distribution in valley $\nu$, normalised by $\sum_\nu\int f_\nu\,d^3k=1$. Let $W_{\nu\mu}(\mathbf k,\mathbf k')$ be the scattering rate from $(\nu,\mathbf k)$ to $(\mu,\mathbf k')$, per unit volume of final wavevector space. Define the total rate out of a state and the density of arrivals per unit time:

$$\lambda_\nu(\mathbf k)=\sum_\mu\int W_{\nu\mu}(\mathbf k,\mathbf k')\,d^3k',\qquad G_\nu(\mathbf k)=\sum_\mu\int f_\mu(\mathbf k')\,W_{\mu\nu}(\mathbf k',\mathbf k)\,d^3k' .$$

The rates do not depend on $f$. For a spatially uniform steady state the Boltzmann equation reads

$$\frac{qF}{\hbar}\,\mathbf n\cdot\nabla_{\mathbf k}f_\nu=G_\nu-\lambda_\nu f_\nu .$$

**Student:** I see no flights in it.

**Lecturer:** Look at the right side. Every arrival opens a flight, and every departure closes one. Let a run of length $T$ start from a state drawn from $f$. The expected number of flights opened by a collision in $d^3k$ is $T\,G_\nu\,d^3k$. The expected number closed by a collision there is $T\,\lambda_\nu f_\nu\,d^3k$.

**Student:** That misses the opening of the first flight and the cut at the end of the last one.

**Lecturer:** Those two edges contribute $E(T)-E(0)$. Because the run starts in the steady state, both energies have the same expected value, and the edges cancel on average. Writing $\langle\;\rangle$ for expected values, we have

$$\Big\langle\sum_j\left(E_j^{\rm end}-E_j^{\rm start}\right)\Big\rangle=T\sum_\nu\int E_\nu\left(\lambda_\nu f_\nu-G_\nu\right)d^3k .$$

Now insert the Boltzmann equation:

$$\Big\langle\sum_j\left(E_j^{\rm end}-E_j^{\rm start}\right)\Big\rangle=-\frac{qFT}{\hbar}\sum_\nu\int E_\nu\,\mathbf n\cdot\nabla_{\mathbf k}f_\nu\,d^3k .$$

Integrate by parts. If $E_\nu f_\nu$ falls off fast enough for the surface term at large $k$ to vanish, the derivative moves to the energy and the sign changes:

$$\Big\langle\sum_j\left(E_j^{\rm end}-E_j^{\rm start}\right)\Big\rangle=qFT\sum_\nu\int f_\nu\,\mathbf n\cdot\frac{\nabla_{\mathbf k}E_\nu}{\hbar}\,d^3k=qFT\,\langle\mathbf n\cdot\mathbf v\rangle .$$

Dividing by $qFT$ shows that the expected value of the estimator is the steady drift velocity.

**Student:** Is this the chain rule in disguise?

**Lecturer:** Both routes use $\hbar\mathbf v=\nabla_{\mathbf k}E$ and the drift of wavevectors at the rate $q\mathbf F/\hbar$. The steps differ. The first integrates the power along one path. The second balances flight openings against flight ends at fixed $\mathbf k$, and the velocity appears through an integration by parts.

**Student:** And self-scattering in this picture?

**Lecturer:** It adds equal densities to the openings and to the ends at the same $\mathbf k$. The difference $\lambda_\nu f_\nu-G_\nu$ does not change.

## A model in which both averages can be computed

**Student:** Give me a steady state that I can check on paper.

**Lecturer:** Keep the six valleys and the field of 20 kV/cm. Let collisions occur at a constant rate $1/\tau$, with an assumed $\tau=$ 0.1 ps. Each collision places the electron at the bottom of a valley chosen at random, with equal chances. Every flight then starts with $E=0$. At time $t$ after the start,

$$\gamma=\frac{(qFt)^2}{2m_F},\qquad \frac1{m_F}=\mathbf n\cdot M^{-1}\mathbf n=\frac13\left(\frac1{m_l}+\frac2{m_t}\right).$$

**Student:** Is $m_F$ the same in every valley?

**Lecturer:** Yes. The components of $\mathbf n$ have equal squares, so permuting the axes changes nothing. Here $m_F=$ 0.270 $m_e$.

The durations are independent and follow the density $e^{-t/\tau}/\tau$, whose mean is $\tau$. By the law of large numbers, in a long run the sum of gains divided by the number of flights tends to the mean gain $\langle E\rangle$, and $T$ divided by the same number tends to $\tau$. The estimator therefore tends to

$$v_d=\frac{\langle E\rangle}{qF\tau},\qquad \langle E\rangle=\int_0^\infty\frac{e^{-t/\tau}}{\tau}\,E(t)\,dt .$$

**Student:** Start with $\alpha=0$, where I know what to expect.

**Lecturer:** Then $E=\gamma$. Since the mean of $t^2$ is $2\tau^2$, we get

$$\langle E\rangle=\frac{(qF\tau)^2}{m_F},\qquad v_d=\frac{qF\tau}{m_F}.$$

This matches the direct argument: the velocity component at time $t$ is $qFt/m_F$, and its mean over the exponential density is $qF\tau/m_F$. For the electron it equals −1.30 × 10⁵ m/s.

**Student:** And with the assumed nonparabolicity?

**Lecturer:** Solve the dispersion relation for the root that vanishes at $\gamma=0$:

$$E=\frac{\sqrt{1+4\alpha\gamma}-1}{2\alpha}.$$

The mean gain is 24.5 meV, and the estimator gives $v_d=$ −1.22 × 10⁵ m/s. The direct average of $qFt/[m_F(1+2\alpha E)]$ over the same density gives −1.22 × 10⁵ m/s. The speed is 6.01 percent below that for $\alpha=0$.

**Student:** Why may you average the velocity over flight durations, when $v_d$ is an average over time?

**Lecturer:** Because the collision rate is constant. In the steady state the time since the last collision also has the density $e^{-t/\tau}/\tau$. In general the rate depends on the state, and the two densities differ. The estimator needs no such coincidence, since it adds actual gains and divides by actual time.

**Student:** Does the sideways motion cancel here too?

**Lecturer:** Yes. At equal times since a collision the factor $1+2\alpha E$ is the same in all valleys. The mean velocity is therefore parallel to $\sum_\nu M_\nu^{-1}\mathbf n$. Taking one valley from each axis, the inverse masses add up to $(1/m_l+2/m_t)$ times the unit matrix, so the sum is parallel to $\mathbf n$.

## What each route assumes

**Student:** Which premises must I check before using either derivation?

**Lecturer:** The first route assumes:

- The field is uniform, constant and nonzero during the run.
- Between collisions the carrier obeys the semiclassical equations in one band, and $E(\mathbf k)$ is differentiable along its path.
- Collisions take no time, and every flight is counted, including the cut one.

It assumes neither a steady state nor any form of the scattering rates. Its result is the average velocity of that particular run.

The second route assumes:

- The field is uniform, constant and nonzero, and $\hbar\mathbf v=\nabla_{\mathbf k}E$.
- The distribution is a spatially uniform steady solution of the Boltzmann equation, with instantaneous collisions whose rates do not depend on $f$.
- The run starts from that distribution.
- The energy integrals are finite, and the surface term vanishes.

Its result is an expected value.

**Student:** So if one long run is to give me the steady drift velocity, which route covers me?

**Lecturer:** You need one more premise: that the time average of a long run converges to the average over $f$. The first route then says that the estimator equals the time average, and the added premise carries it to the steady drift velocity.